Ranking gate oxides by tunnelling at equal equivalent oxide thickness

**Question**

A gate insulator is to have an equivalent oxide thickness (EOT) of 1.0 nm. The EOT is the thickness of silicon dioxide that would give the same capacitance per area. Three single-layer films are candidates:

SiO₂: κ = 3.9, m = 0.5, φ = 3.1 eV
Al₂O₃: κ = 9.0, m = 0.3, φ = 2.8 eV
HfO₂: κ = 20, m = 0.2, φ = 1.5 eV

Here κ is the relative permittivity, m the tunnelling mass in units of the electron mass mₑ, and φ the barrier height at the emitter, measured from the energy of the tunnelling electron. The values are rough and representative; real films vary.

Assume one parabolic band in the oxide, motion normal to the film, a uniform field, and no image force or traps. V is the voltage across the oxide alone, not the full gate voltage, and e is the positive elementary charge. Energies are in eV and lengths in nm, the natural units of the device.

**(a) Find the physical thickness of each film. Show that at equal V the three gates also carry equal charge.**

A film of thickness t has capacitance per area ε₀κ/t. With κ_S = 3.9 for SiO₂, the definition of EOT reads

ε₀κ/t = ε₀κ_S/EOT,

so that

t = EOT·κ/κ_S.

This gives 1.00 nm for SiO₂, 1.0 × 9.0/3.9 = 2.31 nm for Al₂O₃ and 1.0 × 20/3.9 = 5.13 nm for HfO₂. The common capacitance is 3.45 μF/cm².

The field is V/t, and the displacement, which equals the gate charge per area, is

D = ε₀κV/t = ε₀κ_S V/EOT.

The film's own κ has dropped out. For a planar capacitor, where fringing fields at the gate edges can be ignored, equal EOT and equal V therefore mean equal induced charge, which makes the comparison of leakage a fair one.

**(b) In the limit of small V, find the combination of κ, m and φ that decides the tunnelling exponent, and rank the films.**

For V → 0 the barrier is flat. Inside it the Schrödinger equation is

ψ″ = (2m mₑφ/ħ²)ψ,

whose decaying solution is exp(−kx) with k = √(2m mₑφ)/ħ. The transmission T is a ratio of fluxes, quadratic in the amplitude, so in the WKB approximation it varies as exp(−S₀) with

S₀ = 2kt = 2t√(2m mₑφ)/ħ.

A prefactor of interface origin is left out here; its effect is examined in part (e). Inserting t from part (a),

S₀ = [2√(2mₑ)/(ħκ_S)]·EOT·κ√(mφ) = c·EOT·F,

F = κ√(mφ).

The constant c contains nothing that depends on the film. With φ in eV and EOT in nm, c = 2.627 nm⁻¹ eV^(−1/2). The figures of merit and exponents are

SiO₂: F = 3.9 × √1.55 = 3.9 × 1.245 = 4.86 eV^(1/2), S₀ = 12.8
Al₂O₃: F = 9.0 × √0.84 = 9.0 × 0.917 = 8.25 eV^(1/2), S₀ = 21.7
HfO₂: F = 20 × √0.30 = 20 × 0.548 = 10.95 eV^(1/2), S₀ = 28.8

A larger exponent means weaker tunnelling, so the low-voltage order, best first, is HfO₂, Al₂O₃, SiO₂.

**(c) What would the order be at equal physical thickness? Interpret the difference.**

At fixed t the exponent S₀ = 2t√(2m mₑφ)/ħ depends on the film through √(mφ) alone. This is 1.245, 0.917 and 0.548 eV^(1/2) for SiO₂, Al₂O₃ and HfO₂, so the order is reversed.

Per nanometre, HfO₂ is the poorest barrier of the three: it is low, and the electron in it is light. Its advantage at equal EOT comes from the extra thickness that its permittivity allows. The factor κ enters F linearly, whereas m and φ enter under a square root.

**(d) Extend the exponent to finite V. Give its small-voltage expansion and its form when eV exceeds the barrier. Which combination decides the order at high voltage?**

The field tilts the barrier. At depth x its height above the electron's energy is φ − eVx/t, and the exponent is twice the integral of the local decay constant over the forbidden region:

S = (2/ħ) ∫ √[2m mₑ(φ − eVx/t)] dx.

Define v = eV/φ and substitute y = 1 − vx/t, so that dx = −(t/v)dy. The lower limit x = 0 becomes y = 1. The minus sign exchanges the limits, giving

S = S₀ (1/v) ∫ √y dy, from y₁ to 1,

S = S₀·(2/3v)(1 − y₁^(3/2)).

If v ≤ 1, the whole film is forbidden and y₁ = 1 − v. If v ≥ 1, the barrier falls to the electron's energy inside the film and y₁ = 0. Thus S = S₀g(v), with

g(v) = (2/3v)[1 − (1 − v)^(3/2)] for v ≤ 1,

g(v) = 2/(3v) for v ≥ 1.

For small v, (1 − v)^(3/2) = 1 − 3v/2 + 3v²/8 + v³/16 + …, so the bracket is 3v/2 − 3v²/8 − v³/16 − …, and

g = 1 − v/4 − v²/24 − …

The first correction is what the mean barrier height φ − eV/2 would give, since √(1 − v/2) = 1 − v/4 − … At a given V the reduction is relatively larger for a low barrier, because v is larger.

For eV ≥ φ, the Fowler–Nordheim regime,

S = c·EOT·F·2φ/(3eV) = (2c·EOT/3eV)·G,

G = Fφ = κ√m φ^(3/2).

The additional factor φ arises because the forbidden length is now tφ/(eV), shorter than the film. The values are

SiO₂: G = 4.855 × 3.1 = 15.1 eV^(3/2)
Al₂O₃: G = 8.249 × 2.8 = 23.1 eV^(3/2)
HfO₂: G = 10.954 × 1.5 = 16.4 eV^(3/2)

When eV exceeds all three barriers, the order of the exponents is Al₂O₃, HfO₂, SiO₂. Those of HfO₂ and SiO₂ differ by only 9 percent, so small parameter errors can exchange these two. At an EOT of 1 nm the gap is only 0.8 at 3.1 V and prefactors can also exchange them; the gap grows in proportion to EOT, so for thicker films prefactors matter less. At an EOT of 1 nm, moreover, 3.1 V would mean a field of 31 MV/cm in SiO₂, well beyond breakdown. The high-voltage order therefore describes the model, or thicker films, and not a working gate of this EOT. The ranking by F is thus a low-voltage statement.

**(e) Show that the exponents of any two films change order at most once as V rises. Find which pairs do so, and at what voltage. Does the transmission itself confirm the change?**

Let u = √(1 − v) for v ≤ 1, so v = 1 − u² and du/dv = −1/(2u). Then g = 2(1 − u³)/(3v), and its logarithmic slope is

a(v) = d ln g/d ln v = v·[−3u²/(1 − u³)]·[−1/(2u)] − 1

= (3/2)·u(1 − u²)/(1 − u³) − 1.

Cancelling the common factor 1 − u gives

a = (3/2)·(u + u²)/(1 + u + u²) − 1 = 1/2 − (3/2)/(1 + u + u²).

As v rises from 0 to 1, u falls from 1 to 0 and a falls steadily from 0 to −1. For v ≥ 1, g is proportional to 1/v and a stays at −1.

Now take two films with barriers φ_L < φ_H and form R = S_L/S_H. At the same V, v_L > v_H, hence

d ln R/d ln V = a(v_L) − a(v_H) ≤ 0.

The inequality is strict until eV reaches φ_H, after which R is constant. R therefore falls from F_L/F_H to G_L/G_H. The order changes once if these limits lie on opposite sides of 1, and not at all if they lie on the same side:

HfO₂/Al₂O₃: from 1.33 to 16.43/23.10 = 0.71, one change
HfO₂/SiO₂: from 10.95/4.86 = 2.26 to 16.43/15.05 = 1.09, no change
Al₂O₃/SiO₂: from 1.70 to 23.10/15.05 = 1.53, no change

For the first pair, try a crossing between 1.5 V and 2.8 V, where HfO₂ is in the Fowler–Nordheim regime and Al₂O₃ is not. Equal exponents require

2G(HfO₂)/(3eV) = F(Al₂O₃)·g(eV/2.8 eV).

The common factor c·EOT has cancelled, so in this model the crossing voltage does not depend on EOT. The numerical root is V = 1.58 V. As a check, the left side is 2 × 16.43/(3 × 1.577) = 6.95. On the right, v = 0.563, u = 0.661 and g = 0.842, giving 8.249 × 0.842 = 6.95. The root lies in the assumed range, and by the argument above there is no other. Both exponents there equal 2.627 × 6.95 = 18.3.

Exponents leave out prefactors. The Schrödinger equation was therefore also solved numerically through the tilted barriers, with ψ and ψ′/m continuous at the interfaces. The model electrodes have mass mₑ, and the emitter kinetic energy is 0.2 eV. The transmissions are

V = 0.1 V: SiO₂ 1.9×10⁻⁶, Al₂O₃ 1.9×10⁻¹⁰, HfO₂ 2.6×10⁻¹³
V = 1.0 V: SiO₂ 9.9×10⁻⁶, Al₂O₃ 2.6×10⁻⁹, HfO₂ 9.5×10⁻¹¹
V = 2.5 V: SiO₂ 8.9×10⁻⁵, Al₂O₃ 1.8×10⁻⁷, HfO₂ 6.6×10⁻⁶

HfO₂ is best at 0.1 V and 1.0 V, and Al₂O₃ is best at 2.5 V, so the exchange is confirmed within the model. The values at 2.5 V are a test of the formula only: the fields V/t would be 25 MV/cm in SiO₂, 10.8 MV/cm in Al₂O₃ and 4.9 MV/cm in HfO₂, at or beyond typical breakdown fields (roughly 7 MV/cm for Al₂O₃ and 4 to 5 MV/cm for HfO₂). Even at 1.58 V the field in Al₂O₃ is 6.8 MV/cm, so at this EOT the crossing lies at the edge of what the film can bear; at larger EOT the same voltage means a proportionally lower field. Prefactors do matter in detail. At 1.0 V the exponents 23.24 and 19.60 suggest a ratio of exp(3.64) ≈ 38 between Al₂O₃ and HfO₂, while the computed ratio is about 28. Close to 1.58 V such a factor can decide the order: with these model electrodes the transmissions cross at 1.62 V, and other electrode masses and energies shift this further. The value 1.58 V therefore marks the crossing of exponents, not a sharp crossing of currents.

As a test of the exponent itself, the growth of −ln T between EOT = 3 nm and 9 nm was compared with S per unit EOT for all three films and voltages. The largest deviation, relative to the WKB value, was 0.07 percent.

**(f) How large an error in the material parameters can the low-voltage ranking bear?**

Consider the worst case: κ, m and φ of the better film are each too high by a fraction p of their stated values, and those of the other film too low by the same fraction. The corrected F of the better film is multiplied by (1 − p)√(1 − p)√(1 − p) = (1 − p)², and that of the other by (1 + p)². If the original ratio is r², the order survives while

r(1 − p)/(1 + p) > 1, that is, p < (r − 1)/(r + 1).

For HfO₂ over Al₂O₃, r = √1.328 = 1.152 and the limit is 0.152/2.152 = 7.1 percent. For Al₂O₃ over SiO₂, r = √1.699 = 1.303 and the limit is 13.2 percent.

If a single parameter is wrong, more is allowed. The HfO₂ mass alone would have to fall to 0.2/1.328² = 0.11 to produce a tie with Al₂O₃. These margins hold for V → 0 and shrink as V rises: at 1.0 V the tie comes already at 0.2 × (19.60/23.24)² = 0.14, and reported HfO₂ tunnelling masses extend down to about 0.1. Since the inputs are rough, the first place of HfO₂ is a result for the stated parameters, not a secure property of every film.

**(g) A layer of SiO₂ now takes up 0.5 nm of the total EOT. What happens to the low-voltage ranking? What does the ranking leave open?**

Series capacitances add as inverses, so EOTs add. For flat barriers the decay exponents of the layers add too. If SiO₂ takes the share s of the EOT,

S₀ = c[s·F(SiO₂) + (EOT − s)·F(film)].

With s = 0.5 nm the exponent is the mean of the two single-film values: (12.76 + 28.78)/2 = 20.8 with HfO₂ and (12.76 + 21.67)/2 = 17.2 with Al₂O₃. The order is kept, but the gap is halved from 7.1 to 3.6. The HfO₂ stack now has a smaller exponent than a pure Al₂O₃ film of the same total EOT, 21.7. This happens once s exceeds 7.1/(28.78 − 12.76) = 0.44 nm, and only if the Al₂O₃ film has no interfacial layer of its own. An interfacial layer of that size thus costs more than the choice between the two high-permittivity films gains.

The ranking concerns intrinsic tunnelling of one electron at one energy. A current also requires a sum over the supply of carriers. Leakage through traps, breakdown and lifetime depend on defects, which F does not contain, so a high F is not by itself evidence of a reliable oxide. The complete values for the single films are in the numerical output.

Computed values

```
EOT = 1.0 nm
common capacitance = 3.45 microfarad/cm^2
exponent constant c = 2.6273 nm^-1 eV^-1/2
electrode mass = 1.0 electron masses
emitter kinetic energy = 0.2 eV
SiO2: kappa = 3.9, m = 0.5 m_e, phi = 3.1 eV
  thickness = 1.000 nm, sqrt(m phi) = 1.245 eV^1/2
  F = 4.855 eV^1/2, G = 15.052 eV^3/2
  zero-voltage exponent S0 = 12.76
  V = 0.1 V: S = 12.65, Schrodinger T = 1.90e-06
  V = 1.0 V: S = 11.66, Schrodinger T = 9.94e-06
  V = 2.5 V: S = 9.65, Schrodinger T = 8.87e-05
Al2O3: kappa = 9.0, m = 0.3 m_e, phi = 2.8 eV
  thickness = 2.308 nm, sqrt(m phi) = 0.917 eV^1/2
  F = 8.249 eV^1/2, G = 23.096 eV^3/2
  zero-voltage exponent S0 = 21.67
  V = 0.1 V: S = 21.48, Schrodinger T = 1.91e-10
  V = 1.0 V: S = 19.60, Schrodinger T = 2.61e-09
  V = 2.5 V: S = 15.61, Schrodinger T = 1.82e-07
HfO2: kappa = 20.0, m = 0.2 m_e, phi = 1.5 eV
  thickness = 5.128 nm, sqrt(m phi) = 0.548 eV^1/2
  F = 10.954 eV^1/2, G = 16.432 eV^3/2
  zero-voltage exponent S0 = 28.78
  V = 0.1 V: S = 28.30, Schrodinger T = 2.60e-13
  V = 1.0 V: S = 23.24, Schrodinger T = 9.46e-11
  V = 2.5 V: S = 11.51, Schrodinger T = 6.59e-06
low-voltage order, best first: HfO2, Al2O3, SiO2
high-voltage order, best first: Al2O3, HfO2, SiO2
equal-thickness order, best first: SiO2, Al2O3, HfO2
order changes SiO2/Al2O3, 0.03 to 6 V: 0
order changes SiO2/HfO2, 0.03 to 6 V: 0
order changes Al2O3/HfO2, 0.03 to 6 V: 1
HfO2/Al2O3 exponent crossing = 1.577 V
exponent at crossing = 18.25
F ratio HfO2/Al2O3 = 1.328, parameter margin = 7.1 percent
F ratio Al2O3/SiO2 = 1.699, parameter margin = 13.2 percent
largest slope deviation = 0.07 percent
```
